# Appendix: Parabolic growth of a spinel layer by cation counterdiffusion

## Premises and conventions

A planar layer of spinel AB₂O₄ of thickness $x(t)$ grows between the oxides AO and B₂O₃ by

$$\mathrm{AO}+\mathrm{B_2O_3}\rightarrow \mathrm{AB_2O_4},\qquad \Delta G=G_{\mathrm S}-G_{\mathrm{AO}}-G_{\mathrm{B_2O_3}}<0 .\tag{1}$$

Here $G_{\mathrm S}$, $G_{\mathrm{AO}}$ and $G_{\mathrm{B_2O_3}}$ are the molar Gibbs energies of the pure solids at the uniform temperature $T$ and pressure. The position $z$ runs from the AO/spinel interface at $z=0$ to the spinel/B₂O₃ interface at $z=x$. Fluxes are molar, positive towards B₂O₃, and measured relative to the oxygen lattice of the spinel. The premises are:

1. Oxygen is immobile, and the spinel carries no electronic current. The mobile species are A²⁺ and B³⁺.
2. The spinel has a homogeneity range so narrow that its composition, its molar volume $V$ and $G_{\mathrm S}$ are taken as constant. The cation concentrations are then $c_A=1/V$ and $c_B=2/V$.
3. The layer is electrically neutral and the couple is in open circuit.
4. Both interfaces are in local equilibrium, and the adjoining oxides are pure.
5. Each cation flux is driven by the gradient of its own electrochemical potential $\eta_i$, without cross terms:

$$j_i=-L_i\frac{d\eta_i}{dz},\qquad L_i=\frac{D_ic_i}{RT}.\tag{2}$$

Equation (2) defines the diffusion coefficients $D_A$ and $D_B$, which are taken as constant throughout the layer. The initial thickness is zero.

## Coupling of the two fluxes

Since $c_A$ and $c_B$ do not change with time inside the layer, conservation of each cation gives $dj_i/dz=0$. Both fluxes are therefore uniform in $z$ at any instant.

Open circuit and the absence of electronic and oxygen transport require the cation current to vanish:

$$2j_A+3j_B=0 .$$

This condition is met by writing

$$j_A=3J,\qquad j_B=-2J .\tag{3}$$

One unit of $J$ thus moves three A²⁺ towards B₂O₃ and two B³⁺ towards AO. Inserting (3) into (2) gives

$$\frac{d\eta_A}{dz}=-\frac{3J}{L_A},\qquad \frac{d\eta_B}{dz}=\frac{2J}{L_B}.\tag{4}$$

## Driving force

The chemical potentials of the neutral oxide components are sums over their ions:

$$\mu_{\mathrm{AO}}=\eta_A+\eta_O,\qquad \mu_{\mathrm{B_2O_3}}=2\eta_B+3\eta_O .$$

Taking three times the first minus the second eliminates the oxygen ion:

$$3\eta_A-2\eta_B=3\mu_{\mathrm{AO}}-\mu_{\mathrm{B_2O_3}} .\tag{5}$$

The left side describes the exchange of three A²⁺ for two B³⁺. This exchange transfers no net charge, so the electric potential cancels from it.

The spinel contains AO and B₂O₃ in the ratio 1:1. At uniform temperature and pressure the Gibbs–Duhem relation then reads

$$d\mu_{\mathrm{AO}}+d\mu_{\mathrm{B_2O_3}}=0 .$$

Differentiating (5) and using this relation gives

$$3\frac{d\eta_A}{dz}-2\frac{d\eta_B}{dz}=4\frac{d\mu_{\mathrm{AO}}}{dz}.\tag{6}$$

The interfaces fix the total change of $\mu_{\mathrm{AO}}$. At $z=0$, equilibrium with pure AO gives $\mu_{\mathrm{AO}}=G_{\mathrm{AO}}$. At $z=x$, equilibrium with pure B₂O₃ gives $\mu_{\mathrm{B_2O_3}}=G_{\mathrm{B_2O_3}}$. Since the two component potentials add up to $G_{\mathrm S}$,

$$\mu_{\mathrm{AO}}(x)=G_{\mathrm S}-G_{\mathrm{B_2O_3}}=G_{\mathrm{AO}}+\Delta G .$$

Hence $\mu_{\mathrm{AO}}$ falls by $|\Delta G|$ across the layer, and the driving force for one exchange of three A²⁺ for two B³⁺ is $4|\Delta G|$.

## Flux through the layer

Substitution of (4) into (6) yields

$$-J\left(\frac{9}{L_A}+\frac{4}{L_B}\right)=4\frac{d\mu_{\mathrm{AO}}}{dz}.$$

With $L_A=D_A/(VRT)$ and $L_B=2D_B/(VRT)$, the bracket becomes

$$\frac{9}{L_A}+\frac{4}{L_B}=VRT\left(\frac{9}{D_A}+\frac{2}{D_B}\right)=VRT\,\frac{2D_A+9D_B}{D_AD_B}.$$

The flux and the coefficients are uniform, so integration from $z=0$ to $z=x$ gives

$$J=\frac{4D_AD_B}{2D_A+9D_B}\,\frac{|\Delta G|}{VRT\,x}.\tag{7}$$

## Growth at the two interfaces

Let $m_1$ moles of AO be consumed and $n_1$ moles of spinel be formed per unit area and time at the AO side. Oxygen stays where it is, so its balance is $m_1=4n_1$. The A balance is $m_1=n_1+3J$, because A²⁺ leaves this interface at the rate $3J$. Therefore

$$n_1=J,\qquad m_1=4J .$$

The new spinel contains $2n_1=2J$ moles of B, which equals the arriving flux of B³⁺. The interface reaction is

$$4\,\mathrm{AO}+2\,\mathrm{B^{3+}}\rightarrow \mathrm{AB_2O_4}+3\,\mathrm{A^{2+}} .$$

At the B₂O₃ side let $m_2$ moles of B₂O₃ be consumed and $n_2$ moles of spinel be formed. The oxygen balance is $3m_2=4n_2$, and the B balance is $2m_2=2n_2+2J$. Therefore

$$n_2=3J,\qquad m_2=4J .$$

The A content $n_2=3J$ equals the arriving flux of A²⁺. The interface reaction is

$$4\,\mathrm{B_2O_3}+3\,\mathrm{A^{2+}}\rightarrow 3\,\mathrm{AB_2O_4}+2\,\mathrm{B^{3+}} .$$

The thicknesses formed at the AO and B₂O₃ sides are thus in the ratio 1:3. Each part keeps the oxygen of the oxide it replaces. The original contact plane, fixed to the oxygen lattice, therefore lies at a distance $x/4$ from the AO/spinel interface.

## Parabolic law

The total rate of thickening is $V(n_1+n_2)$:

$$\frac{dx}{dt}=4VJ .$$

With (7), the molar volume cancels:

$$x\frac{dx}{dt}=k,\qquad k=\frac{16D_AD_B}{2D_A+9D_B}\,\frac{|\Delta G|}{RT}.\tag{8}$$

Integration from $x(0)=0$ gives

$$\boxed{x^2=2kt}.\tag{9}$$

Two limits follow from (8):

$$k\rightarrow\frac{8D_B|\Delta G|}{RT}\quad (D_B/D_A\rightarrow0),\qquad k\rightarrow\frac{16D_A|\Delta G|}{9RT}\quad (D_A/D_B\rightarrow0).\tag{10}$$

In each limit the slower cation sets the rate. The share of the driving force $4|\Delta G|$ that is spent on moving B³⁺ is

$$s_B=\frac{4/L_B}{9/L_A+4/L_B}=\frac{2D_A}{2D_A+9D_B},\tag{11}$$

which tends to 1 for slow B. Comparison with (8) shows that $k=s_B\,(8D_B|\Delta G|/RT)$.

## Numerical illustration: a NiO/Al₂O₃ couple

Let A be Ni and B be Al, and let the couple be held at 1600 K for 4 × 10⁵ s. The transport and reaction parameters are assumed values of a model spinel: $D_{\mathrm{Ni}}=$ 10⁻¹¹ cm²/s, $D_{\mathrm{Al}}=$ 10⁻¹² cm²/s and $|\Delta G|=$ 20 kJ/mol. Equation (8) gives

$$\frac{|\Delta G|}{RT}=1.50,\qquad k=8.29 × 10⁻¹²\ \mathrm{cm^2/s}.$$

The thickness from (9) is

$$x=\sqrt{2kt}=25.8\ \mathrm{\mu m}.$$

Of this, 6.44 µm has formed at the NiO side and 19.3 µm at the Al₂O₃ side. The share (11) is $s_B=$ 0.690. The slow-B limit in (10) would therefore overestimate $k$ by a factor of 1.45.

The consumed oxide thicknesses follow from the volumes per formula unit, for an unchanged cross section. The compiled lattice constants are $a=$ 4.171 Å for NiO (Liu 2019), and $a=$ 4.7589 Å and $c=$ 12.991 Å for Al₂O₃ (Lallet 2009). They are used here without correction for temperature. The cubic NiO cell holds 4 formula units and the hexagonal Al₂O₃ cell holds 6, so that

$$v_{\mathrm{NiO}}=\frac{a^3}{4}=18.1\ \text{Å}^3,\qquad v_{\mathrm{Al_2O_3}}=\frac{\sqrt3\,a^2c}{12}=42.5\ \text{Å}^3 .$$

For the spinel, a volume $v_{\mathrm S}=$ 65 Å³ per formula unit is assumed. Since $m_1=m_2=n_1+n_2=4J$, each formula unit of spinel consumes one of each oxide. The consumed thicknesses are

$$\ell_{\mathrm{NiO}}=x\frac{v_{\mathrm{NiO}}}{v_{\mathrm S}}=7.19\ \mathrm{\mu m},\qquad \ell_{\mathrm{Al_2O_3}}=x\frac{v_{\mathrm{Al_2O_3}}}{v_{\mathrm S}}=16.8\ \mathrm{\mu m}.$$

Their ratio, $\ell_{\mathrm{NiO}}/\ell_{\mathrm{Al_2O_3}}=v_{\mathrm{NiO}}/v_{\mathrm{Al_2O_3}}=$ 0.427, is independent of the assumed diffusion coefficients, reaction energy and spinel volume.